# Why a Vacancy Costs Less Than Cohesion: The Second-Moment Model: verification in Python

```python
"""
Result under test: with site energy -A*sqrt(z), z = number of neighbours,
the unrelaxed vacancy energy Ev and cohesive energy Ec of a crystal with
coordination Z obey Ev/Ec = f(Z) = sqrt(Z)/(sqrt(Z)+sqrt(Z-1)) -> 1/2.
The saving Ec-Ev is the strengthening of surviving bonds.
With pair repulsion (decay p) and hopping (decay q), eta = q/p and
Ev/Ec = (f-eta)/(1-eta). The removed atom returns to a bulk-like site.
A half-filled s band on a simple cubic lattice, hopping t = 1, is a check
that does not use the second-moment model. Its local Green function at
imaginary energy i*w is -i*g(w), g = average of w/(w^2+level^2).
"""
import itertools
import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def f_ratio(Z):
    return np.sqrt(Z) / (np.sqrt(Z) + np.sqrt(Z - 1))


def fcc_neighbours(L):
    """Nearest-neighbour matrix of a periodic fcc cell, half-lattice units."""
    pts = np.array([r for r in itertools.product(range(2 * L), repeat=3)
                    if sum(r) % 2 == 0])
    d = np.abs(pts[:, None, :] - pts[None, :, :])
    d = np.minimum(d, 2 * L - d)
    return (d**2).sum(axis=2) == 2


def formation(bonds, site_energy):
    """Vacancy and cohesive energy from explicit sums over all atoms."""
    n = len(bonds)
    full = site_energy(bonds.sum(axis=1)).sum()
    cut = bonds[1:, 1:]
    vacant = site_energy(cut.sum(axis=1)).sum()
    return vacant - (n - 1) / n * full, -full / n


# Fixed band shape and filling: energy must follow the root of the moment.
def band_energy(mu2, filling):
    R = 2 * np.sqrt(mu2)

    def dos(e):
        return 2 * np.sqrt(max(R * R - e * e, 0.0)) / (np.pi * R * R)

    ef = brentq(lambda x: quad(dos, -R, x)[0] - filling, -R, R)
    return 2 * quad(lambda e: e * dos(e), -R, ef)[0]


for filling in (0.3, 0.5, 0.7):
    scaled = band_energy(11.0, filling) / band_energy(12.0, filling)
    assert abs(scaled - np.sqrt(11 / 12)) < 1e-5

# Explicit fcc sums in the band-only model.
Z = 12
Ec_chosen = 4.0
A = Ec_chosen / np.sqrt(Z)
fcc = fcc_neighbours(4)
assert np.all(fcc.sum(axis=1) == Z)
Ev, Ec = formation(fcc, lambda z: -A * np.sqrt(z))
assert abs(Ev / Ec - f_ratio(Z)) < 1e-9

# Bonds of fixed strength, with the same cohesive energy.
Ev_fixed, Ec_fixed = formation(fcc, lambda z: -Ec_chosen * z / Z)
assert abs(Ev_fixed - Ec_fixed) < 1e-9

# Strengthening summed over every surviving half-bond in the cell.
cut = fcc[1:, 1:]
share_after = A / np.sqrt(cut.sum(axis=1))
share_before = A / np.sqrt(fcc.sum(axis=1))[1:]
gain = (cut * (share_after - share_before)[:, None]).sum()
gain_formula = Z * (Z - 1) * A * (1 / np.sqrt(Z - 1) - 1 / np.sqrt(Z))
assert abs(gain - gain_formula) < 1e-9
assert abs(Ev - (Ec - gain)) < 1e-9

# Expansion for large coordination, starting from the energy difference.
x = sp.symbols("x", positive=True)
series = sp.series((1 - sp.sqrt(1 - x)) / x, x, 0, 2).removeO()
assert sp.simplify(series - (sp.Rational(1, 2) + x / 8)) == 0

# Pair repulsion: find the equilibrium bond length numerically.
p, q = 12.0, 3.0
band0, rep0 = 1.0, 0.1


def repulsive_model(strain):
    a = band0 * np.exp(-q * strain)
    b = rep0 * np.exp(-p * strain)
    return lambda z: -a * np.sqrt(z) + 0.5 * b * z


best = minimize_scalar(lambda s: repulsive_model(s)(Z), bounds=(-0.3, 0.3),
                       method="bounded", options={"xatol": 1e-11})
Ev_rep, Ec_rep = formation(fcc, repulsive_model(best.x))
ratio_rep = Ev_rep / Ec_rep
eta = (0.5 * rep0 * Z * np.exp(-p * best.x)
       / (band0 * np.sqrt(Z) * np.exp(-q * best.x)))
assert abs(eta - q / p) < 1e-5
assert abs(ratio_rep - (f_ratio(Z) - q / p) / (1 - q / p)) < 1e-5
assert ratio_rep < f_ratio(Z)


# Quantum check, first road: diagonalize periodic simple cubic cells.
def cubic_hamiltonian(L):
    ring = np.zeros((L, L))
    for i in range(L):
        ring[i, (i + 1) % L] = ring[(i + 1) % L, i] = -1.0
    one = np.eye(L)
    return (np.kron(np.kron(ring, one), one)
            + np.kron(np.kron(one, ring), one)
            + np.kron(np.kron(one, one), ring))


def site_energies(H):
    """Levels and two-spin site energies; zero modes are half occupied."""
    e, v = np.linalg.eigh(H)
    occupation = np.where(np.abs(e) < 1e-8, 1.0, np.where(e < 0, 2.0, 0.0))
    P = (v * occupation) @ v.T
    assert np.max(np.abs(np.diag(P) - 1)) < 1e-7
    return e, (H * P).sum(axis=1)


def diagonalized_vacancy(L):
    H = cubic_hamiltonian(L)
    assert abs((H[0]**2).sum() - 6) < 1e-12
    n = len(H)
    levels, bulk = site_energies(H)
    _, vac = site_energies(H[1:, 1:])
    form = vac.sum() - (n - 1) / n * bulk.sum()
    near = -vac[np.flatnonzero(H[0, 1:])].mean()
    return levels, np.array([-bulk.mean(), form, near])


# Second road: integrals of the local Green function over imaginary energy.
nodes, weights = np.polynomial.legendre.leggauss(160)
y = (nodes + 1) / 2
omega = y**2 / (1 - y)
d_omega = weights / 2 * (2 * y - y**2) / (1 - y)**2


def green_vacancy(g_function):
    """Cohesive, vacancy and neighbour-site energies from g(w)."""
    g = np.array([g_function(w) for w in omega])
    lost = 1 - omega * g
    g_near = g + lost**2 / (36 * g)
    coh = 2 / np.pi * (d_omega * lost).sum()
    removal = -2 / np.pi * (d_omega * np.log(omega * g)).sum()
    near = 2 / np.pi * (d_omega * (1 - omega * g_near)).sum()
    return np.array([coh, removal - coh, near])


finite = {}
zero_levels = {}
for L in (8, 10):
    levels, direct = diagonalized_vacancy(L)
    by_green = green_vacancy(lambda w: np.mean(w / (w**2 + levels**2)))
    assert np.max(np.abs(direct - by_green)) < 1e-3
    finite[L] = direct[1] / direct[0]
    zero_levels[L] = int((np.abs(levels) < 1e-8).sum())
assert zero_levels[8] > 0 and zero_levels[10] == 0


# Infinite crystal: one momentum integrated in closed form, two on a mesh.
def infinite_g(M):
    c = 2 * np.cos((np.arange(M) + 0.5) * np.pi / M)
    plane = (c[:, None] + c[None, :]).ravel()
    return lambda w: np.mean((1 / np.sqrt((w + 1j * plane)**2 + 4)).real)


c3 = 2 * np.cos((np.arange(60) + 0.5) * np.pi / 60)
cube = c3[:, None, None] + c3[None, :, None] + c3[None, None, :]
assert abs(infinite_g(60)(0.7) - np.mean(0.7 / (0.49 + cube**2))) < 1e-6

coarse = green_vacancy(infinite_g(150))
coh, form, near = green_vacancy(infinite_g(300))
assert abs(form / coh - coarse[1] / coarse[0]) < 0.003
site_ratio = near / coh
bond_factor = (near / 5) / (coh / 6)
half_gain = 6 * (near - 5 / 6 * coh)   # neighbours' own half-bonds
full_gain = 2 * half_gain              # both halves of the same bonds
total_gain = coh - form
assert 0.35 < form / coh < 0.65
assert abs(site_ratio - np.sqrt(5 / 6)) < 0.05  # higher moments differ
assert bond_factor > 1 and half_gain > 0 and total_gain > 0

print("MODEL FCC CRYSTAL, BAND ONLY")
print(f"coordination Z = {Z}")
print(f"chosen cohesive energy = {Ec:.2f} eV")
print(f"band parameter A = {A:.4f} eV")
print(f"vacancy energy, fixed-strength bonds = {Ev_fixed:.3f} eV")
print(f"energy returned by strengthening = {gain:.3f} eV")
print(f"vacancy energy, band only = {Ev:.3f} eV")
print(f"vacancy/cohesive ratio = {Ev / Ec:.4f}")
print(f"removal of the atom to vacuum = {Ec + Ev:.3f} eV")
print(f"half-bond energy before = {A / np.sqrt(Z):.4f} eV")
print(f"half-bond energy after = {A / np.sqrt(Z - 1):.4f} eV")
print(f"strengthening factor = {np.sqrt(Z / (Z - 1)):.4f}")
print(f"number of strengthened half-bonds = {Z * (Z - 1)}")
print("RATIO AGAINST COORDINATION, BAND ONLY")
for z in (4, 6, 8, 12, 100):
    print(f"Z = {z}: vacancy/cohesive ratio = {f_ratio(z):.4f}")
print("WITH PAIR REPULSION, FCC, UNRELAXED")
print(f"decay parameters p = {p:.0f}, q = {q:.0f} (dimensionless)")
print(f"repulsive/band energy eta = {eta:.4f}")
print(f"vacancy/cohesive ratio = {ratio_rep:.4f}")
print(f"vacancy energy at same cohesion = {ratio_rep * Ec:.3f} eV")
print("HALF-FILLED S BAND, INFINITE SIMPLE CUBIC CRYSTAL")
print(f"cohesive energy = {coh:.3f} t")
print(f"vacancy energy = {form:.3f} t")
print(f"vacancy/cohesive ratio = {form / coh:.3f}")
print(f"second-moment ratio for Z = 6: {f_ratio(6):.3f}")
print(f"neighbour/bulk site energy, computed = {site_ratio:.3f}")
print(f"neighbour/bulk site energy, root law = {np.sqrt(5 / 6):.3f}")
print(f"mean neighbour-bond factor, computed = {bond_factor:.3f}")
print(f"mean neighbour-bond factor, root law = {np.sqrt(6 / 5):.3f}")
print(f"gain in neighbours' own half-bonds = {half_gain:.3f} t")
print(f"gain in neighbours' whole bonds = {full_gain:.3f} t")
print(f"net gain in all surviving bonds = {total_gain:.3f} t")
print("FINITE CELLS OF THE SAME CRYSTAL")
for L in (8, 10):
    print(f"{L**3} sites: ratio = {finite[L]:.3f}, "
          f"levels at Fermi energy = {zero_levels[L]}")
print("finished without a failed check")
```

It prints:

```
MODEL FCC CRYSTAL, BAND ONLY
coordination Z = 12
chosen cohesive energy = 4.00 eV
band parameter A = 1.1547 eV
vacancy energy, fixed-strength bonds = 4.000 eV
energy returned by strengthening = 1.957 eV
vacancy energy, band only = 2.043 eV
vacancy/cohesive ratio = 0.5109
removal of the atom to vacuum = 6.043 eV
half-bond energy before = 0.3333 eV
half-bond energy after = 0.3482 eV
strengthening factor = 1.0445
number of strengthened half-bonds = 132
RATIO AGAINST COORDINATION, BAND ONLY
Z = 4: vacancy/cohesive ratio = 0.5359
Z = 6: vacancy/cohesive ratio = 0.5228
Z = 8: vacancy/cohesive ratio = 0.5167
Z = 12: vacancy/cohesive ratio = 0.5109
Z = 100: vacancy/cohesive ratio = 0.5013
WITH PAIR REPULSION, FCC, UNRELAXED
decay parameters p = 12, q = 3 (dimensionless)
repulsive/band energy eta = 0.2500
vacancy/cohesive ratio = 0.3478
vacancy energy at same cohesion = 1.391 eV
HALF-FILLED S BAND, INFINITE SIMPLE CUBIC CRYSTAL
cohesive energy = 2.005 t
vacancy energy = 0.957 t
vacancy/cohesive ratio = 0.478
second-moment ratio for Z = 6: 0.523
neighbour/bulk site energy, computed = 0.906
neighbour/bulk site energy, root law = 0.913
mean neighbour-bond factor, computed = 1.087
mean neighbour-bond factor, root law = 1.095
gain in neighbours' own half-bonds = 0.871 t
gain in neighbours' whole bonds = 1.742 t
net gain in all surviving bonds = 1.048 t
FINITE CELLS OF THE SAME CRYSTAL
512 sites: ratio = 0.366, levels at Fermi energy = 68
1000 sites: ratio = 0.575, levels at Fermi energy = 0
finished without a failed check
```
